# Ten cubic Coulomb parameters of a d shell and their spherical limit: test program

```python
"""Coulomb tensor of a d shell: ten parameters in cubic symmetry, three in the
spherical limit.

(ab|cd) = integral of a(r) b(r) W(r,r') c(r') d(r') for real orbitals, ordered
xi=yz, eta=zx, zeta=xy (t2) and theta=3z2-r2, eps=x2-y2 (e).
Ten parameters: Ut=(zeta zeta|zeta zeta), Ut'=(xi xi|eta eta),
Jt=(xi eta|xi eta), Ue=(theta theta|theta theta), Je=(theta eps|theta eps),
Vth=(zeta zeta|theta theta), Vep=(zeta zeta|eps eps),
Kth=(zeta theta|zeta theta), Kep=(zeta eps|zeta eps), M=(zeta theta|xi eta).
Spherical limit: all ten follow from Slater integrals F0, F2, F4, or from the
Racah parameters A=F0-F4/9, B=F2/49-5F4/441, C=5F4/63.
Tests use explicit group averages, Gaussian integrals, radial quadrature and
diagonalization of the two-electron triplet problem.
"""
import itertools
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.special import gamma, gammainc
from pyscf import gto

rng = np.random.default_rng(7)
EV = constants.physical_constants["Hartree energy in eV"][0]
NAMES = ["Ut", "Ut'", "Jt", "Ue", "Je", "Vth", "Vep", "Kth", "Kep", "M"]
r2, r3, r5, r6, r7 = np.sqrt([2.0, 3.0, 5.0, 6.0, 7.0])

# ---------- rotations acting on the five d functions r^T Q r ----------
Q = np.zeros((5, 3, 3))
for n, (i, j) in enumerate([(1, 2), (2, 0), (0, 1)]):
    Q[n, i, j] = Q[n, j, i] = 1 / r2
Q[3] = np.diag([-1, -1, 2]) / r6
Q[4] = np.diag([1, -1, 0]) / r2


def d_matrix(R):
    return np.einsum("aij,bij->ab", Q, R @ Q @ R.T)


cubic, tetra = [], []
for perm in itertools.permutations(range(3)):
    parity = round(np.linalg.det(np.eye(3)[list(perm)]))
    for signs in itertools.product([1, -1], repeat=3):
        R = np.diag(signs) @ np.eye(3)[list(perm)]
        if np.linalg.det(R) > 0:
            cubic.append((R, parity))
            if parity == 1:
                tetra.append(R)
assert len(cubic) == 24 and len(tetra) == 12


def rot_z(t):
    return np.array([[np.cos(t), -np.sin(t), 0], [np.sin(t), np.cos(t), 0],
                     [0, 0, 1]])


def rot_y(x):
    s = np.sqrt(1 - x * x)
    return np.array([[x, 0, s], [0, 1, 0], [-s, 0, x]])


# quadrature over all rotations, exact for products of four d matrices
nodes, node_weights = np.polynomial.legendre.leggauss(6)
angles = 2 * np.pi * np.arange(9) / 9
sphere = [(rot_z(a) @ rot_y(x) @ rot_z(g), w / 162)
          for a in angles for g in angles for x, w in zip(nodes, node_weights)]


def pair_matrices(rotations):
    return [np.kron(d_matrix(R), d_matrix(R)) for R in rotations]


K_cubic = pair_matrices([R for R, _ in cubic])
K_tetra = pair_matrices(tetra)
K_sphere = pair_matrices([R for R, _ in sphere])
w_sphere = [w for _, w in sphere]
w_cubic, w_tetra = [1 / 24] * 24, [1 / 12] * 12


def average(X, K_list, weights):
    return sum(w * (K @ X @ K.T) for K, w in zip(K_list, weights))


def rank(X):
    s = np.linalg.svd(X.reshape(len(X), -1), compute_uv=False)
    return int(np.sum(s > 1e-9 * s[0]))


# ---------- brute-force counts from averaged random tensors ----------
T = rng.normal(size=(30, 5, 5, 5, 5))
coul = T + T.transpose(0, 2, 1, 3, 4)
coul = coul + coul.transpose(0, 1, 2, 4, 3)
coul = (coul + coul.transpose(0, 3, 4, 1, 2)).reshape(30, 25, 25)
general = T + T.transpose(0, 3, 4, 1, 2)
general = (general + general.transpose(0, 2, 1, 4, 3)).reshape(30, 25, 25)
random_cubic = average(coul, K_cubic, w_cubic)
n_cubic = rank(random_cubic)
n_tetra = rank(average(coul, K_tetra, w_tetra))
n_sphere = rank(average(coul, K_sphere, w_sphere))
g_cubic = rank(average(general, K_cubic, w_cubic))
g_sphere = rank(average(general, K_sphere, w_sphere))

# ---------- the same counts from characters ----------
irreps = ["A1", "A2", "E", "T1", "T2"]
mult_sym, mult_anti = np.zeros(5), np.zeros(5)
for R, parity in cubic:
    chi = np.array([1, parity, np.trace(abs(R)) - 1, np.trace(R),
                    parity * np.trace(R)])
    D = d_matrix(R)
    t1, t2 = np.trace(D) ** 2, np.trace(D @ D)
    mult_sym += chi * (t1 + t2) / 48
    mult_anti += chi * (t1 - t2) / 48
mult_sym, mult_anti = np.rint(mult_sym), np.rint(mult_anti)
count_sym = int(np.sum(mult_sym * (mult_sym + 1) / 2))
count_anti = int(np.sum(mult_anti * (mult_anti + 1) / 2))
assert list(mult_sym) == [2, 0, 2, 1, 2]
assert n_cubic == count_sym == 10 and n_sphere == 3 and n_tetra == 13
assert g_cubic == count_sym + count_anti == 15 and g_sphere == 5


# ---------- ten parameters, symmetry blocks, full tensor ----------
def ten(W):
    W = W.reshape(5, 5, 5, 5)
    return np.array([W[2, 2, 2, 2], W[0, 0, 1, 1], W[0, 1, 0, 1],
                     W[3, 3, 3, 3], W[3, 4, 3, 4], W[2, 2, 3, 3],
                     W[2, 2, 4, 4], W[2, 3, 2, 3], W[2, 4, 2, 4],
                     W[2, 3, 0, 1]])


def blocks(p):
    Ut, Utp, Jt, Ue, Je, Vth, Vep, Kth, Kep, M = p
    a = np.sqrt(1.5) * (Vth + Vep)
    e = r3 / 2 * (Vth - Vep)
    return {"A1": np.array([[2 * Ue - 2 * Je, a], [a, Ut + 2 * Utp]]),
            "E": np.array([[2 * Je, e], [e, Ut - Utp]]),
            "T2": np.array([[2 * Jt, 2 * M], [2 * M, 2 * Kth]]),
            "T1": np.array([[2 * Kep]])}


xi, eta, zeta, th, ep = np.eye(5)


def sq(u):
    return np.outer(u, u).ravel()


def mix(u, v):
    return (np.outer(u, v) + np.outer(v, u)).ravel() / r2


th_x, th_y = -th / 2 + r3 / 2 * ep, -th / 2 - r3 / 2 * ep
ep_x, ep_y = -r3 / 2 * th - ep / 2, r3 / 2 * th - ep / 2
partners = {
    "A1": [[(sq(th) + sq(ep)) / r2, (sq(xi) + sq(eta) + sq(zeta)) / r3]],
    "E": [[(sq(th) - sq(ep)) / r2, (2 * sq(zeta) - sq(xi) - sq(eta)) / r6],
          [-mix(th, ep), (sq(xi) - sq(eta)) / r2]],
    "T2": [[mix(xi, eta), mix(zeta, th)], [mix(eta, zeta), mix(xi, th_x)],
           [mix(zeta, xi), mix(eta, th_y)]],
    "T1": [[mix(zeta, ep)], [mix(xi, ep_x)], [mix(eta, ep_y)]]}


def rebuild(p):
    W = np.zeros((25, 25))
    for name, block in blocks(p).items():
        for vectors in partners[name]:
            v = np.array(vectors)
            W += v.T @ block @ v
    return W


assert rank(np.array([ten(X) for X in random_cubic])) == 10
for X in random_cubic:
    assert np.allclose(rebuild(ten(X)), X, atol=1e-10)


def racah(F0, F2, F4):
    return F0 - F4 / 9, F2 / 49 - 5 * F4 / 441, 5 * F4 / 63


def spherical_ten(F):
    A, B, C = racah(*F)
    return np.array([A + 4*B + 3*C, A - 2*B + C, 3*B + C, A + 4*B + 3*C,
                     4*B + C, A - 4*B + C, A + 4*B + C, 4*B + C, C,
                     -2 * r3 * B])


def relations(p):
    """Left minus right side of the seven spherical relations."""
    Ut, Utp, Jt, Ue, Je, Vth, Vep, Kth, Kep, M = p
    return np.array([Utp - Ut + 2*Jt, Ue - Ut, Kth - Je, Kep - 4*Jt + 3*Je,
                     M + 2 * r3 * (Je - Jt), Vth - Ut + 2*Je,
                     Vep - Ut + 8*Jt - 6*Je])


def effective_slater(p):
    """F0, F2, F4 from traces of the blocks over the L = 0, 2, 4 subspaces."""
    b = blocks(p)
    v0 = np.array([r2, r3]) / r5
    u2 = np.array([2, -r3]) / r7
    w2 = np.array([r3, -2]) / r7
    lam0 = v0 @ b["A1"] @ v0
    e2, t2 = u2 @ b["E"] @ u2, w2 @ b["T2"] @ w2
    lam2 = (2 * e2 + 3 * t2) / 5
    lam4 = (np.trace(b["A1"]) - lam0 + 2 * (np.trace(b["E"]) - e2)
            + 3 * (np.trace(b["T2"]) - t2) + 3 * b["T1"][0, 0]) / 9
    return np.array([lam0 / 5, 7 * lam2 / 2, 63 * lam4 / 10])


# ---------- model orbitals: central d Gaussian with octahedral tails ----------
exp_d, exp_d2, exp_lig, dist = 0.6, 0.25, 0.3, 3.5
atoms = [("H1", (0, 0, 0))]
for axis in range(3):
    for sign in (1, -1):
        atoms.append(("H2", tuple(sign * dist * np.eye(3)[axis])))
# the element label only carries basis functions; no nuclear charge is used
mol = gto.M(atom=atoms, unit="Bohr", spin=1, verbose=0,
            basis={"H1": [[2, [exp_d, 1.0]], [2, [exp_d2, 1.0]]],
                   "H2": [[0, [exp_lig, 1.0]], [1, [exp_lig, 1.0]]]})
S = mol.intor("int1e_ovlp")
nao = S.shape[0]
eri = mol.intor("int2e", aosym="s1").reshape(nao**2, nao**2)
order = np.array([1, 3, 0, 2, 4])
first_is_main = abs(mol.bas_exp(0)[0] - exp_d) < 1e-12
main = order + (0 if first_is_main else 5)
second = order + (5 if first_is_main else 0)
lig = np.arange(10, nao)
is_s = (lig - 10) % 4 == 0


def coulomb(tail_s, tail_p, c_t=0.0, c_e=0.0):
    """Pair matrix (ab|cd) in eV for the normalized model orbitals."""
    C = np.zeros((nao, 5))
    C[main, range(5)] = 1
    C[second, range(5)] = [c_t] * 3 + [c_e] * 2
    strength = np.where(is_s, tail_s, tail_p)
    C[lig] = -strength[:, None] * S[np.ix_(lig, main)]
    C /= np.sqrt(np.diag(C.T @ S @ C))
    assert np.allclose(C.T @ S @ C, np.eye(5), atol=1e-10)
    P = np.einsum("ia,jb->ijab", C, C).reshape(nao**2, 25)
    return EV * (P.T @ eri @ P)


def slater_quadrature(k):
    b, p = 2 * exp_d, (k + 7) / 2
    norm = 2 * b**3.5 / gamma(3.5)

    def integrand(r):
        inner = norm * gamma(p) * gammainc(p, b * r * r) / (2 * b**p)
        return 2 * norm * r**(5 - k) * np.exp(-b * r * r) * inner
    return EV * quad(integrand, 0, 12, epsabs=1e-12, epsrel=1e-11)[0]


F_atom = np.array([slater_quadrature(k) for k in (0, 2, 4)])
W_atom, W_half, W_oct = coulomb(0, 0), coulomb(0.5, 0.5), coulomb(1, 1)
p_atom, p_half, p_oct = ten(W_atom), ten(W_half), ten(W_oct)
assert np.allclose(p_atom, spherical_ten(F_atom), atol=1e-7)
assert np.max(abs(relations(p_atom))) < 1e-8
assert np.max(abs(relations(p_oct))) > 1e-2
assert np.allclose(rebuild(p_oct), W_oct, atol=1e-8)
lam = np.array([5 * F_atom[0], 2 * F_atom[1] / 7, 10 * F_atom[2] / 63])
expected = np.sort(np.r_[np.zeros(10), lam[0], [lam[1]] * 5, [lam[2]] * 9])
assert np.allclose(np.linalg.eigvalsh(W_atom), expected, atol=1e-7)

# explicit rotational average against the trace formulas
F_eff = effective_slater(p_oct)
p_avg = ten(average(W_oct, K_sphere, w_sphere))
assert np.allclose(p_avg, spherical_ten(F_eff), atol=1e-8)

# do real Coulomb integrals explore all ten (or just three) directions?
family = [ten(coulomb(*rng.uniform(0, 1.5, 2), *rng.uniform(-0.4, 0.8, 2)))
          for _ in range(30)]
sv_cubic = np.linalg.svd(np.array(family), compute_uv=False)
family = [ten(coulomb(0, 0, c, c)) for c in np.linspace(-0.4, 0.8, 12)]
sv_atom = np.linalg.svd(np.array(family), compute_uv=False)
assert sv_cubic[9] > 1e-7 * sv_cubic[0]
assert sv_atom[2] > 1e-7 * sv_atom[0] and sv_atom[3] < 1e-10 * sv_atom[0]


# ---------- d2 triplets, Coulomb energy only ----------
def triplet_direct(W):
    W = W.reshape(5, 5, 5, 5)
    pairs = list(itertools.combinations(range(5), 2))
    H = [[W[a, c, b, d] - W[a, d, b, c] for c, d in pairs] for a, b in pairs]
    return np.linalg.eigvalsh(np.array(H))


def triplet_formula(p):
    Ut, Utp, Jt, Ue, Je, Vth, Vep, Kth, Kep, M = p
    T1 = np.linalg.eigvalsh([[Utp - Jt, -r3 * M], [-r3 * M, Vep - Kep]])
    return Ue - 3 * Je, Vth - Kth, T1[0], T1[1]


for W in (W_atom, W_oct):
    a2, t2, t1a, t1b = triplet_formula(ten(W))
    levels = np.sort([a2] + [t2] * 3 + [t1a] * 3 + [t1b] * 3)
    assert np.allclose(levels, triplet_direct(W), atol=1e-8)
A, B, C = racah(*F_atom)
assert np.allclose(triplet_direct(W_atom), [A - 8*B] * 7 + [A + 7*B] * 3,
                   atol=1e-7)

# ---------- output ----------
print("Multiplicities in symmetric pair densities:",
      ", ".join(f"{n} {int(m)}" for n, m in zip(irreps, mult_sym)))
print("Multiplicities in antisymmetric pairs:",
      ", ".join(f"{n} {int(m)}" for n, m in zip(irreps, mult_anti)))
print(f"Coulomb parameters: cubic {n_cubic}, spherical {n_sphere}, "
      f"group T {n_tetra}")
print(f"General pair interaction: cubic {g_cubic}, spherical {g_sphere}")
print(f"Exponents (bohr^-2): d {exp_d}, ligand s and p {exp_lig}")
print(f"Centre-ligand distance: {dist} bohr")
s_z = lig[0] + 16
print(f"Overlap of theta with s on the +z site: {S[s_z, main[3]]:.4f}")
print(f"Overlap of theta with p_z on the +z site: {S[s_z+3, main[3]]:.4f}")
print(f"Overlap of zx with p_x on the +z site: {S[s_z+1, main[1]]:.4f}")
print("Spherical shell F0, F2, F4 (eV):", *[f"{x:.4f}" for x in F_atom])
print("Spherical shell A, B, C (eV):", *[f"{x:.4f}" for x in (A, B, C)])
print("Pair-density eigenvalues L=0,2,4 (eV):", *[f"{x:.4f}" for x in lam])
print("Parameter (eV): no tails | with tails | rotational average")
for name, x, y, z in zip(NAMES, p_atom, p_oct, p_avg):
    print(f"  {name:4s} {x:9.4f} | {y:9.4f} | {z:9.4f}")
print("Violation of the seven relations with tails (eV):")
labels = ["Ut'-Ut+2Jt", "Ue-Ut", "Kth-Je", "Kep-4Jt+3Je",
          "M+2sqrt3(Je-Jt)", "Vth-Ut+2Je", "Vep-Ut+8Jt-6Je"]
for name, x in zip(labels, relations(p_oct)):
    print(f"  {name:16s} {x:9.4f}")
print("Largest violation, tail strength 1, 0.5 (eV):",
      *[f"{np.max(abs(relations(p))):.4f}" for p in (p_oct, p_half)])
print(f"Largest violation without tails (eV): "
      f"{np.max(abs(relations(p_atom))):.1e}")
print("With tails, effective F0, F2, F4 (eV):", *[f"{x:.4f}" for x in F_eff])
print("With tails, effective A, B, C (eV):",
      *[f"{x:.4f}" for x in racah(*F_eff)])
print(f"Orbital family, cubic: singular value 10 / 1 = "
      f"{sv_cubic[9] / sv_cubic[0]:.1e}")
print(f"Orbital family, spherical: 3 / 1 = {sv_atom[2] / sv_atom[0]:.1e}, "
      f"4 / 1 = {sv_atom[3] / sv_atom[0]:.1e}")
print("Triplets 3A2, 3T2, lower 3T1, upper 3T1 (eV):")
print("  no tails  ", *[f"{x:.4f}" for x in triplet_formula(p_atom)])
tr = triplet_formula(p_oct)
print("  with tails", *[f"{x:.4f}" for x in tr])
print(f"Spread of the 3F descendants with tails: "
      f"{max(tr[:3]) - min(tr[:3]):.4f} eV")
print("checks complete")
```

Printed output:

```
Multiplicities in symmetric pair densities: A1 2, A2 0, E 2, T1 1, T2 2
Multiplicities in antisymmetric pairs: A1 0, A2 1, E 0, T1 2, T2 1
Coulomb parameters: cubic 10, spherical 3, group T 13
General pair interaction: cubic 15, spherical 5
Exponents (bohr^-2): d 0.6, ligand s and p 0.3
Centre-ligand distance: 3.5 bohr
Overlap of theta with s on the +z site: 0.1490
Overlap of theta with p_z on the +z site: -0.2254
Overlap of zx with p_x on the +z site: 0.1346
Spherical shell F0, F2, F4 (eV): 14.9640 9.0180 6.2432
Spherical shell A, B, C (eV): 14.2703 0.1133 0.4955
Pair-density eigenvalues L=0,2,4 (eV): 74.8199 2.5766 0.9910
Parameter (eV): no tails | with tails | rotational average
  Ut     16.2098 |   15.5425 |   15.7216
  Ut'    14.5393 |   14.0041 |   14.1457
  Jt      0.8353 |    0.7958 |    0.7880
  Ue     16.2098 |   15.9506 |   15.7216
  Je      0.9485 |    0.8881 |    0.8946
  Vth    14.3128 |   13.9884 |   13.9324
  Vep    15.2188 |   14.8038 |   14.7857
  Kth     0.9485 |    0.9129 |    0.8946
  Kep     0.4955 |    0.4573 |    0.4680
  M      -0.3923 |   -0.3744 |   -0.3695
Violation of the seven relations with tails (eV):
  Ut'-Ut+2Jt          0.0532
  Ue-Ut               0.4081
  Kth-Je              0.0248
  Kep-4Jt+3Je        -0.0618
  M+2sqrt3(Je-Jt)    -0.0549
  Vth-Ut+2Je          0.2220
  Vep-Ut+8Jt-6Je      0.2994
Largest violation, tail strength 1, 0.5 (eV): 0.4081 0.4716
Largest violation without tails (eV): 1.1e-14
With tails, effective F0, F2, F4 (eV): 14.5462 8.5024 5.8964
With tails, effective A, B, C (eV): 13.8911 0.1067 0.4680
Orbital family, cubic: singular value 10 / 1 = 2.1e-05
Orbital family, spherical: 3 / 1 = 4.0e-05, 4 / 1 = 1.5e-16
Triplets 3A2, 3T2, lower 3T1, upper 3T1 (eV):
  no tails   13.3642 13.3642 13.3642 15.0631
  with tails 13.2864 13.0755 12.9146 14.6403
Spread of the 3F descendants with tails: 0.3718 eV
checks complete
```
